# Why ferroelectric coercive fields lie far below the Landau value

## Two scales of field

A uniform ferroelectric described by a quadratic coefficient $\alpha$ and a spontaneous polarization $P_0$ has one natural field, $\alpha P_0$. If its polarization stays on one axis and reverses everywhere at once in a slowly rising field, the switching field must be a pure number times $\alpha P_0$. Neither time nor temperature can enter, except through $\alpha$ and $P_0$.

A domain wall offers another route. Let a patch of size $R$ on the wall advance by one atomic layer of thickness $b$. Its edge costs an energy proportional to $\tau R$, where $\tau$ is the edge energy per length. The field $E$ returns an energy proportional to $2P_0EbR^2$, since each reversed volume element changes its polarization by $2P_0$. The two balance at $R\sim\tau/(2P_0Eb)$, so the barrier is

$$F^*=\text{number}\times\frac{\tau^2}{2P_0Eb}.$$

A thermal rate $\exp(-F^*/kT)$ then has the form $\exp(-\text{constant}/E)$, which is Merz's law. The switching field now depends on the time allowed, and it can lie far below $\alpha P_0$.

The algebra uses atomic units. In the numbers, polarization is in e/Å² and field in V/Å, so that $PE$ is in eV/Å³.

## The intrinsic limit

Take the energy density

$$f=-\frac{\alpha}{2}P^2+\frac{\beta}{4}P^4+\frac g2|\nabla P|^2-EP,\qquad P_0=\sqrt{\alpha/\beta},$$

with $\alpha,\beta,g>0$. This is the form for a continuous transition with the polarization confined to one axis. In a first-order material the prefactor of the switching field differs and depends on the coefficients. Where the polarization can also turn towards another axis, the uniform state may be lost at a lower field. Surface charge is taken as compensated by electrodes.

A uniform state obeys $E=-\alpha P+\beta P^3$. A small disturbance $\delta P$ changes the energy, to second order, by

$$\frac12\int\left[(-\alpha+3\beta P^2)\,\delta P^2+g|\nabla\delta P|^2\right]dV.$$

The gradient term is never negative, so the state is stable against every small disturbance while $|P|>P_0/\sqrt3$. Start with $P<0$ and apply $E>0$. Stability ends at $P=-P_0/\sqrt3$, where $\beta P_0^2=\alpha$ gives

$$E_L=\frac{\alpha P_0}{\sqrt3}-\frac{\alpha P_0}{3\sqrt3}=\frac{2}{3\sqrt3}\,\alpha P_0 .$$

Below $E_L$ the opposite state has lower energy, but small fluctuations decay. Switching needs a large disturbance: a finite nucleus or a wall that is already present. In a simulated chain of layers at $0.5E_L$, a noisy sample without a wall settled back to a mean $P/P_0=-0.885$. The same chain with one wall switched completely, to $+1.085$.

The worked example takes round model parameters, not those of a named material: $\alpha=2$ V Å/e, $P_0=0.05$ e/Å² and $b=4$ Å. Then

$$E_L=0.3849\times2\times0.05=0.0385\ \text{V/Å},$$

or about 3850 kV/cm.

## Why the bulk does not nucleate by itself

At $E=0$ a flat wall satisfies $gP''=-\alpha P+\beta P^3$. Multiply by $P'$ and integrate, with $P'=0$ at $P=\pm P_0$ far away:

$$\frac g2P'^2=\frac\beta4(P_0^2-P^2)^2 .$$

The solution is $P=P_0\tanh(x/w)$ with $w=\sqrt{2g/\alpha}$. The gradient and local energies are equal at each point, so the wall energy per area is

$$\sigma=\int gP'^2dx=g\int_{-P_0}^{P_0}P'\,dP=\frac{g}{wP_0}\int_{-P_0}^{P_0}(P_0^2-P^2)\,dP=\frac{4gP_0^2}{3w}=\frac23\alpha P_0^2w,$$

where the last step uses $g=\alpha w^2/2$. With $w=4$ Å, $\sigma=\frac23\times2\times0.05^2\times4=0.0133$ eV/Å².

A reversed sphere in a wall-free crystal has energy $4\pi R^2\sigma-\frac{4\pi}{3}R^3(2P_0E)$. This holds for weak fields, when the sphere is much larger than the wall width. Setting the derivative to zero gives $R=2\sigma/(2P_0E)$, and substitution gives

$$F_3=\frac{16\pi\sigma^3}{3(2P_0E)^2}.$$

At the coercive field found below, 0.000811 V/Å, this is about 6000 eV, against $kT=0.0259$ eV at 300 K. The estimate omits the charge on the sphere's surface, which would raise the cost further. Homogeneous nucleation is therefore ruled out here. Low-field switching needs residual walls, or seeds at defects and electrodes that supply walls. The model assumes that such walls exist and does not describe how the seeds work.

## What holds a wall back

In a continuum, the energy of a wall does not depend on its position $u$, so any field moves it. A crystal made of layers breaks this symmetry. The simplest periodic form for the wall energy is

$$V(u)=V_0\sin^2\frac{\pi u}{b}.$$

The field contributes $-2P_0Eu$ per area, to leading order in $E/(\alpha P_0)$. A flat wall runs freely once the field force $2P_0E$ exceeds the largest slope of $V$. Since $V'=(\pi V_0/b)\sin(2\pi u/b)$, the depinning field is

$$E_P=\frac{\pi V_0}{2P_0b}.$$

Relaxing the layered chain gives $V_0=4.48\times10^{-4}$ eV/Å², hence $E_P=\pi\times4.48\times10^{-4}/(2\times0.05\times4)=0.0035$ V/Å. Driving the wall directly in the chain gives the same value to two digits.

This is 9% of $E_L$. At $w/b=1.3$ instead of 1.0, the ratio falls to 1.6%. A broader wall samples the layers more evenly and feels them less. In a clean crystal whose walls are at least about one layer wide, then, existing walls already cap the switching field well below $E_L$ before heat plays any part, apart from the extra field that a ramp adds while the walls cross the sample. For a wall much narrower than $b$ the layers are nearly decoupled, each must reverse almost on its own, and $E_P$ approaches $E_L$.

## Thermal steps and Merz's law

Below $E_P$ a flat wall sits in a valley of $V$. It advances when a patch moves to the next valley, bounded by a step. Tilting the wall increases its area by the factor $\sqrt{1+|\nabla u|^2}\approx1+\frac12|\nabla u|^2$, so for gentle slopes a straight step costs, per length,

$$\tau=\int\left[\frac\sigma2\left(\frac{du}{dy}\right)^2+V(u)\right]dy .$$

As for the wall itself, the two terms are equal along the minimizing profile, so $du/dy=\sqrt{2V/\sigma}$ and

$$\tau=\int_0^b\sqrt{2\sigma V}\,du=\sqrt{2\sigma V_0}\int_0^b\sin\frac{\pi u}{b}\,du=\frac{2b}{\pi}\sqrt{2\sigma V_0}.$$

This gives 0.0088 eV/Å. A full two-dimensional relaxation of the step gives 0.0098 eV/Å, so the formula is 10% low relative to that value. The error falls to 4.5% at $w/b=1.3$, which suggests, without proving it, that treating a narrow wall as a rigid sheet is the main fault. The relaxed value is used from here on. It is an energy at zero temperature. Thermal wandering of the step lowers its free energy at 300 K, so the activation and coercive fields below are upper estimates in this respect.

For a disc of radius $R$,

$$F(R)=2\pi R\tau-\pi R^2G,\qquad G=2P_0Eb .$$

The derivative vanishes at $R^*=\tau/G$, and

$$F^*=\frac{2\pi\tau^2}{G}-\frac{\pi\tau^2}{G}=\frac{\pi\tau^2}{2P_0Eb}.$$

The disc picture needs $R^*$ to be larger than the width of its edge. Near a valley the step profile obeys $du/dy=u/\ell$ with $\ell=(b/\pi)\sqrt{\sigma/(2V_0)}$. Inserting the formulas for $\tau$ and $E_P$ gives $R^*/\ell=(4/\pi)E_P/E$, so the condition is $E\ll E_P$. Numerical saddle points of the sheet model confirm the law: between $0.05E_P$ and $0.10E_P$ the barrier varies as $E^{-1.01}$.

On a large wall many patches form and merge. Let $J$ be the number of nuclei per area and time, and $c$ the speed of a step. A point is still uncovered at time $t$ if no nucleus formed close enough to reach it. The expected number of nuclei that could have done so is

$$\int_0^tJ\,\pi c^2(t-t')^2dt'=\frac{\pi}{3}Jc^2t^3,$$

and for random independent events the uncovered fraction is $\exp(-\pi Jc^2t^3/3)$. The time per layer thus scales as $(Jc^2)^{-1/3}$. New nuclei on top of unfinished layers do not alter this, because $J$ and $c$ combine into a time in no other way. The wall speed is a number times $b(Jc^2)^{1/3}$.

With $J\propto\exp(-F^*/kT)$, the cube root divides the exponent by three:

$$v=v_0e^{-E_a/E},\qquad E_a=\frac{\pi\tau^2}{6P_0b\,kT}.$$

Here $v_0$ absorbs the weaker field dependence of $c$ and of the prefactor of $J$. For the example,

$$E_a=\frac{\pi\times0.00976^2}{6\times0.05\times4\times0.02585}=0.0096\ \text{V/Å},$$

or about 965 kV/cm. If the wall is so small that one nucleus covers a layer before the next appears, the speed is proportional to $J$ itself and the activation field is three times larger, 0.029 V/Å.

## The coercive field as a rate

Let the field rise as $E=rt$, and let each wall have to sweep a distance $L$ to bring the net polarization to zero. Then

$$L=\int v\,dt=\frac{v_0}{r}\int_0^{E_c}e^{-E_a/E}dE .$$

Integrate by parts, using $d(e^{-E_a/E})/dE=(E_a/E^2)e^{-E_a/E}$. The remaining integral becomes an exponential integral under $s=E_a/E$:

$$L=\frac{v_0}{r}\left[E_ce^{-E_a/E_c}-E_a\,E_1(E_a/E_c)\right],\qquad E_1(x)=\int_x^\infty\frac{e^{-s}}{s}ds .$$

For large $x$, $E_1(x)\approx e^{-x}(1/x-1/x^2)$. The leading terms cancel and leave $L\approx(v_0/r)(E_c^2/E_a)e^{-E_a/E_c}$, so

$$E_c\approx\frac{E_a}{\ln\left[v_0E_c^2/(rLE_a)\right]}.$$

The coercive field is the activation field divided by a logarithm. Take $r=0.4$ V/(Å s), $L=10^4$ Å and an assumed $v_0=10^{13}$ Å/s. The full equation gives

$$E_c=0.00081\ \text{V/Å},$$

or about 81 kV/cm, which is 2.1% of $E_L$. This holds for walls large enough for many nuclei to share a layer. If the step speed $c$ is of order $v_0$, the width needed is about $be^{E_a/E_c}$, or some 60 µm here and millimetres at the slowest ramp below. Smaller walls have a higher coercive field. As a check on the short form, its logarithm is $\ln(1.7\times10^5)=12.0$, and $0.00965/12.0=0.00080$ V/Å.

At this field the critical disc has a radius of 30 Å and a barrier of 0.92 eV, or 36 $kT$. Since $E_c/E_P=0.23$, the disc formula is near the edge of its range: the numerical saddle of the sheet model lies 4.5% below it.

The ramp rate matters slowly but visibly:

| $r$ in V/(Å s) | $E_c$ in V/Å |
|---|---|
| 0.004 | 0.00061 |
| 0.04 | 0.00069 |
| 0.4 | 0.00081 |
| 4 | 0.00097 |

Each decade raises $E_c$ by 15 to 20%. The prefactor $v_0$, the rate and the distance enter only as $v_0/(rL)$, so a tenfold error in $v_0$ shifts $E_c$ by one row of the table.

## The omitted charge

The disc was given the same edge energy all round. In reality, edges that cross the polar axis carry bound charge $2P_0b$ per length, and the example assumes that mobile charge compensates it. Without compensation, the scale of the extra energy per length is $(2P_0b)^2/\epsilon$. The permittivity follows from the slope $dE/dP=-\alpha+3\beta P_0^2=2\alpha$, so $\epsilon=1+4\pi/(2\alpha)$ in atomic units. The atomic unit of $\alpha$ is $14.4$ V Å/e, the Coulomb energy of two unit charges times their distance being $14.4$ eV Å, so $\epsilon=1+4\pi\times14.4/(2\times2)\approx46$, used here for all directions. The energy scale is then $(2\times0.05\times4)^2\times14.4/46=0.050$ eV/Å, five times $\tau$, so this is not a small correction.

A rectangle shows the effect. Let its sides along the polar axis have length $l_z$ and edge energy $\tau_s$, and its charged ends length $l_x$ and edge energy $\tau_t$. The energy $2\tau_sl_z+2\tau_tl_x-Gl_xl_z$ is stationary at $l_x=2\tau_s/G$, $l_z=2\tau_t/G$, where it equals $4\tau_s\tau_t/G$. The $1/E$ law survives, apart from a slow logarithmic growth of $\tau_t$ with nucleus size, but its coefficient rises. With $\tau_s=\tau$ and the logarithm set to one, $\tau_t\approx6\tau$, and the rectangle's barrier, $24\tau^2/G$, is about eight times that of the disc. This factor is only a scale: the logarithm can differ from one, and a nucleus with pointed ends spreads the charge over slanted edges and can have a lower barrier. With these values the rectangle's formal coercive field would exceed $E_P$, where the activated formula no longer applies.

The switching field cannot rise much above $E_P$, because a flat wall parallel to the polarization carries no such charge and depins there. For the clean example, then, the coercive field is at most about 2% of $E_L$ for large walls with full compensation. Smaller walls or missing compensation raise it, up to a ceiling of roughly 9%.

## What to do about it

**Do not fit $\alpha$ to a measured coercive field.** In the example this would make $\alpha P_0$ too small by a factor of about 47 with the coercive field computed above, and still by about 11 if the coercive field lay at $E_P$. For a continuous transition, small-signal permittivity and $P_0$ are the proper inputs, provided that wall motion does not contribute to the permittivity. A first-order material needs further data.

**Report the conditions.** A coercive field needs its ramp rate, temperature and sample size. For a triangular drive of frequency $\nu$ and amplitude $E_m$, $r=4\nu E_m$.

**Measure $E_a$ directly.** At constant field the switching time is $t=L/v$, so $\ln t=\ln(L/v_0)+E_a/E$. Plot $\ln t$ against $1/E$ and use the straight part, whose slope is $E_a$ apart from a small contribution from the field dependence of $v_0$. Curvature at high field is expected as $E$ approaches $E_P$. The slope alone does not tell whether the factor of one third applies; comparing small and large walls can.

**Do not treat $E_c$ as a threshold.** Walls still move below it, only far more slowly. At $E_c/2$ the exponent $E_a/E$ doubles from 11.9 to 23.8, which slows even an unlimited wall by a factor of about $1.5\times10^5$. A wall of realistic size is slower still, because one nucleus then covers a layer before the next appears and the exponent is three times larger. A memory cell exposed to repeated half-voltage pulses must be judged by the length and spacing of the pulses as well as by the total time under field, because an isolated patch on a wall shrinks while the field is off.

**Check simulations for both artefacts.** With the polarization confined to one axis, a wall-free cell with small noise switches near $E_L$ in a slowly rising field, whatever the real sample does. A grid spacing comparable to $w$ pins walls just as the layers do here, so the spacing should be refined until the depinning field, which tends to zero in the continuum, is negligible against the fields of interest, unless the spacing represents real layers.

The account fails when its premises do. A sample too small or too perfect to hold a wall or seed can approach $E_L$, if it does not break down electrically first. Strong defect pinning adds barriers that are absent here and can raise $E_c$ above the clean-crystal $E_P$. The accompanying calculation tests $E_L$, the wall and step energies, the depinning field, the disc and sphere barriers, the filling time of a single layer, the rectangle's saddle and the ramp integral. The charged-nucleus estimate and growth on unfinished layers rest on the arguments given and are not tested.

## What the check program prints

Output:

```
alpha = 2.0 V angstrom/e;  P0 = 0.05 e/angstrom^2
layer spacing b = 4.0 angstrom; wall width w = 4.0 angstrom
gradient coefficient g = 16.0 V angstrom^3/e
temperature = 300 K;  kT = 0.02585 eV
speed prefactor v0 = 1.0e+13 angstrom/s (assumed)
sweep length L = 1.0e+04 angstrom
ramp rate = 0.40 V/(angstrom s)
Landau field / (alpha P0): roots 0.384900, formula 0.384900
Landau field E_L = 0.03849 V/angstrom = 3849 kV/cm
wall energy sigma, continuum = 0.01333 eV/angstrom^2
wall energy, layered minimum = 0.01257 eV/angstrom^2
lattice barrier V0 = 4.479e-04 eV/angstrom^2
depinning field E_P, chain = 0.00351 V/angstrom = 351 kV/cm
depinning field, formula = 0.00352 V/angstrom
E_P/E_L at w/b = 1.0: 0.0913
E_P/E_L at w/b = 1.3: 0.0158
step energy tau, relaxed = 0.00976 eV/angstrom
step energy tau, formula = 0.00880 eV/angstrom
tau formula error: w/b=1.0 0.098, 1.3 0.045
field 0.50 E_L, final mean P/P0: no wall -0.885, wall 1.085
wall nucleus, saddle/disc formula at 0.05 E_P: 0.9979
wall nucleus, saddle/disc formula at 0.10 E_P: 0.9918
power of E in the numerical barrier: -1.0089
bulk nucleus, saddle/formula at 0.04 alpha P0: 0.9914
layer filling rate ~ J^n, simulated n = 0.3336
activation field, single nucleus = 0.02895 V/angstrom
activation field Ea, many nuclei = 0.00965 V/angstrom = 965 kV/cm
coercive field Ec = 0.000811 V/angstrom = 81.1 kV/cm
Ec/E_L = 0.0211;  Ec/E_P = 0.2308;  Ea/Ec = 11.90
wall speed at Ec = 6.794e+07 angstrom/s
critical disc radius at Ec = 30.1 angstrom
disc barrier at Ec = 0.923 eV = 35.7 kT
saddle/disc formula at Ec = 0.9550
bulk nucleus barrier at Ec = 6.041e+03 eV
Ec at ramp 0.004 V/(angstrom s) = 0.000605 V/angstrom
Ec at ramp 0.040 V/(angstrom s) = 0.000694 V/angstrom
Ec at ramp 4.000 V/(angstrom s) = 0.000971 V/angstrom
Ec with v0 times 0.1 = 0.000971 V/angstrom
Ec with v0 times 10.0 = 0.000694 V/angstrom
Landau permittivity along P (relative) = 46.2
neglected charge energy scale = 0.0498 eV/angstrom
charge energy scale / tau = 5.10
checks complete
```
